# Cooling of Nondegenerate Electrons by Classical Acoustic Phonons: test program

```python
"""
Energy loss of nondegenerate electrons to acoustic phonons.
Result under test, per electron:
  P = 8 sqrt(2)/pi^1.5 * D^2 m^2.5 kB^1.5 sqrt(Te) (Te - Tl) / (rho hbar^4)
D: deformation potential (J), m: band mass (kg), rho: crystal density,
Te, Tl: electron and lattice temperatures (K), c: sound velocity (m/s).
The law holds for phonon energies small against kB*Te and kB*Tl.
For an ellipsoidal valley m^2.5 is replaced by its mean over directions.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

hbar, kB, e = const.hbar, const.k, const.e
m0, eps0, pi = const.m_e, const.epsilon_0, np.pi


def nodes(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def bose(energy, T):
    return 1 / np.expm1(energy / (kB * T))


def law(m, Te, Tl, D, rho):
    return (8 * np.sqrt(2) / pi**1.5 * D**2 * m**2.5 * kB**1.5
            * np.sqrt(Te) * (Te - Tl) / (rho * hbar**4))


def loss_velocity(m, Te, Tl, D, rho, c):
    """Sum over phonons; electron average through the velocity along q."""
    y, w = nodes(0, 7, 160)
    q0 = np.sqrt(8 * m * kB * Te) / hbar
    q = q0 * y
    N = bose(hbar * c * q, Tl)

    def g(v):
        return np.sqrt(m / (2*pi*kB*Te)) * np.exp(-m * v**2 / (2*kB*Te))
    M2 = D**2 * hbar * q / (2 * rho * c)      # times the volume
    net = (N + 1) * g(c + hbar*q/(2*m)) - N * g(c - hbar*q/(2*m))
    f = q**2/(2*pi**2) * hbar*c*q * 2*pi/hbar * M2 * net / (hbar*q)
    return np.sum(w * q0 * f)


def loss_wavenumber(m, Te, Tl, D, rho, c):
    """Energy loss rate of each electron k, then the Maxwell average."""
    kth, kc = np.sqrt(m * kB * Te) / hbar, m * c / hbar
    x, wx = nodes(0, 1, 80)

    def moment(k, q_low, q_high, emission):
        q = q_low + (q_high - q_low) * x
        M2 = D**2 * hbar * q / (2 * rho * c)
        N = bose(hbar * c * q, Tl) + emission
        angle_delta = m / (hbar**2 * k * q)
        f = q**2/(4*pi**2) * angle_delta * 2*pi/hbar * M2 * N * hbar*c*q
        return np.sum(wx * f) * (q_high - q_low)
    total = 0.0
    for a, b in ((0, kc / kth), (kc / kth, 9)):
        for s, w in zip(*nodes(a, b, 120)):
            k = s * kth
            r = -moment(k, max(0, 2*(kc - k)), 2*(kc + k), 0)
            if k > kc:
                r += moment(k, 0, 2*(k - kc), 1)
            total += w * np.sqrt(2/pi) * s**2 * np.exp(-s**2/2) * r
    return total


# Test: phonon strain spectrum against a classical chain of masses
# (units hbar = mass = spring = spacing = 1, chain temperature 50)
n_site, T_chain = 200, 50.0
K = 2*np.eye(n_site) - np.roll(np.eye(n_site), 1, 0)
K -= np.roll(np.eye(n_site), -1, 0)
cov = T_chain * np.linalg.pinv(K)
q_chain = 2 * pi / n_site
wave = np.exp(-1j * q_chain * np.arange(n_site)) / n_site
strain2 = q_chain**2 * np.real(wave @ cov @ wave.conj())
quantum = q_chain/(2*n_site) * (2/np.expm1(q_chain/T_chain) + 1)
assert abs(strain2 / quantum - 1) < 1e-3   # lattice dispersion ~ q^2/12

# Germanium, rough typical values
ml, mt = 1.58 * m0, 0.082 * m0
D, rho, c = 9 * e, 5320.0, 5400.0
Te, Tl, density, eps_r = 30.0, 20.0, 1e20, 16.0
md = (ml * mt**2)**(1/3)
m25 = mt * np.sqrt(ml) * (ml + 2*mt) / 3
ms = m25**0.4


def m_dir(mu):
    return 1 / (mu**2 / ml + (1 - mu**2) / mt)


# Test: two orders of integration, full Bose factors, real sound velocity
P_v = loss_velocity(ms, Te, Tl, D, rho, c)
P_k = loss_wavenumber(ms, Te, Tl, D, rho, c)
assert abs(P_v / P_k - 1) < 1e-6

# Test: law and first correction; slow sound makes higher orders small
c_slow = c / 4
slow_rows = []
for te, tl in ((30, 20), (60, 20), (20, 35), (300, 100)):
    ratio = loss_wavenumber(ms, te, tl, D, rho, c_slow)
    ratio /= law(ms, te, tl, D, rho)
    shift = ms * c_slow**2 / kB * (1/(6*te) - 4/(3*tl))
    assert abs(ratio - 1 - shift) < 0.04 * abs(shift)
    slow_rows.append((te, tl, ratio - 1, shift))
# No net loss at equal temperatures
assert abs(loss_wavenumber(ms, 30, 30, D, rho, c)) < 1e-6 * P_k

# Test: directional mass by sampling (units hbar = kB*Te = 1)
rng = np.random.default_rng(7)
mass = np.array([0.5, 0.5, 3.0])
kk = rng.normal(size=(2000000, 3)) * np.sqrt(mass)
qv, omega, width = np.array([0.8, 0.0, 1.2]), 0.4, 0.1
qn = np.linalg.norm(qv)
mq = qn**2 / np.sum(qv**2 / mass)
for sign in (1, -1):                        # absorption, emission
    dE = np.sum(((kk + sign*qv)**2 - kk**2) / (2*mass), axis=1)
    sampled = np.mean(abs(dE - sign*omega) < width/2) / width
    v = omega/qn - sign*qn/(2*mq)
    formula = np.sqrt(mq/(2*pi)) * np.exp(-mq*v**2/2) / qn
    assert abs(sampled / formula - 1) < 0.02   # sampling noise below 1%
del kk, dE

# Test: mean of m^2.5 over directions
mean25 = quad(lambda u: (m_dir(u)/m0)**2.5, 0, 1, epsabs=1e-12)[0]
assert abs(mean25 * m0**2.5 / m25 - 1) < 1e-7

# Cooling at fixed lattice temperature
P = law(ms, Te, Tl, D, rho)
A = 2 * P / (3 * kB * np.sqrt(Te) * (Te - Tl))
theta0 = np.arctanh(np.sqrt(Tl / Te))


def T_closed(t):
    return Tl / np.tanh(theta0 + A * np.sqrt(Tl) * t / 2)**2


def time_to(T):
    return 2 * (np.arctanh(np.sqrt(Tl/T)) - theta0) / (A * np.sqrt(Tl))


t_end = time_to(21.0)
sol = solve_ivp(lambda s, T: -t_end * 2/(3*kB) * law(ms, T, Tl, D, rho),
                (0, 1), [Te], rtol=1e-9, atol=1e-9,
                t_eval=np.linspace(0, 1, 9))
assert np.max(abs(sol.y[0] - T_closed(sol.t * t_end))) < 1e-5

# Neglected effects: finite phonon energy, averaged over directions
mu, wmu = nodes(0, 1, 80)
P_full = sum(w * loss_velocity(m_dir(u), Te, Tl, D, rho, c)
             for u, w in zip(mu, wmu))
# Anisotropic deformation potential, longitudinal plus transverse
Xi_d, Xi_u = -7 * e, 16 * e
D2 = (Xi_d + Xi_u*mu**2)**2 + Xi_u**2 * mu**2 * (1 - mu**2)
ratio_D = np.sum(wmu * D2 * m_dir(mu)**2.5) / (D**2 * m25)

# Optical and intervalley phonons: (energy eV, coupling eV/m, valleys)
branches = ((0.037, 5.5e10, 1), (0.0276, 3e10, 3), (0.0103, 2e9, 3))


def loss_optical(te, tl):
    y, w = nodes(0, 7, 120)
    total = 0.0
    for energy, coupling, valleys in branches:
        E = energy * e
        xe, N = E / (kB*te), bose(E, tl)
        root = np.sum(w * 4/np.sqrt(pi) * y**2 * np.exp(-y**2)
                      * np.sqrt(y**2 + xe))
        dos = md**1.5 * np.sqrt(kB*te) * root / (np.sqrt(2)*pi**2*hbar**3)
        rate = pi * (coupling*e)**2 * hbar / (rho * E) * dos * valleys
        total += E * rate * ((N + 1) * np.exp(-xe) - N)
    return total


P_opt = loss_optical(Te, Tl)
assert abs(loss_optical(30, 30)) < 1e-9 * P_opt
T_cross = brentq(lambda T: loss_optical(T, Tl)
                 - law(ms, T, Tl, D, rho), 25, 200)

# Degeneracy, screening, phonon heating, electron-electron collisions
Nc = 4 * 2 * (md * kB * Te / (2*pi*hbar**2))**1.5
qs2 = density * e**2 / (eps_r * eps0 * kB * Te)
screen = 2 * qs2 * hbar**2 / (8 * ms * kB * Te)
q_rms = np.sqrt(16 * ms * kB * Te) / hbar
heat_ratio = 1.5 * density / (q_rms**3 / (6*pi**2))
b = e**2 / (4*pi*eps_r*eps0 * 3*kB*Te)
log_c = np.log(1 / (np.sqrt(qs2) * b))
t_ee = 1 / (density * np.sqrt(3*kB*Te/md) * 8*pi*b**2 * log_c)
t_cool = 1.5 * kB * (Te - Tl) / P
to_meV_ns = 1e3 / e * 1e-9

print("Germanium, rough typical parameters")
print(f"longitudinal, transverse mass: {ml/m0:.3f}, {mt/m0:.3f} m0")
print(f"deformation potential D: {D/e:.1f} eV")
print(f"crystal density: {rho/1000:.2f} g/cm3")
print(f"sound velocity: {c/1000:.2f} km/s")
print(f"Te, Tl: {Te:.0f}, {Tl:.0f} K")
print(f"electron density: {density*1e-6:.1e} cm^-3")
print(f"relative permittivity: {eps_r:.1f}")
print(f"density-of-states mass, one valley: {md/m0:.4f} m0")
print(f"energy-loss mass: {ms/m0:.4f} m0")
print(f"numerical prefactor: {8*np.sqrt(2)/pi**1.5:.4f}")
print(f"loss per electron: {P:.3e} W")
print(f"loss per electron: {P*to_meV_ns:.3f} meV/ns")
for T in (22, 25, 30, 35):
    print(f"loss at Te = {T} K: "
          f"{law(ms, T, Tl, D, rho)*to_meV_ns:.3f} meV/ns")
print(f"excess energy / initial loss: {t_cool*1e9:.3f} ns")
print(f"cooling coefficient A: {A*1e-9:.4f} K^-1/2 ns^-1")
print(f"time to reach 25 K: {time_to(25)*1e9:.3f} ns")
print(f"time to reach 21 K: {t_end*1e9:.3f} ns")
print("Checks of the law, sound slowed to c/4")
for te, tl, found, shift in slow_rows:
    print(f"Te {te}, Tl {tl} K: shift {100*found:.4f} %, "
          f"predicted {100*shift:.4f} %")
print("Neglected effects")
print(f"m c^2/kB, energy-loss mass: {ms*c**2/kB:.3f} K")
print(f"rms phonon wavenumber, single mass: {q_rms*1e-9:.3f} nm^-1")
print(f"its phonon energy / kB: {hbar*c*q_rms/kB:.2f} K")
print(f"finite phonon energy, single mass: {100*(P_v/P-1):.2f} %")
print(f"same, averaged over directions: {100*(P_full/P-1):.2f} %")
print(f"ellipsoid / density-of-states-mass loss: {m25/md**2.5:.3f}")
print(f"Xi_d, Xi_u (rough): {Xi_d/e:.1f}, {Xi_u/e:.1f} eV")
print(f"anisotropic / scalar coupling loss: {ratio_D:.3f}")
for energy, coupling, valleys in branches:
    print(f"branch {energy*1e3:.1f} meV: {coupling*1e-2:.1e} eV/cm, "
          f"final valleys {valleys}")
print(f"optical+intervalley / acoustic loss, Maxwell: {100*P_opt/P:.2f} %")
print(f"with a full Maxwell tail the two are equal at Te = {T_cross:.1f} K")
print(f"degeneracy n/Nc: {density/Nc:.2e}")
print(f"screening reduces loss, single mass, by: {100*screen:.3f} %")
print(f"electron / phonon-mode heat capacity, single mass: {heat_ratio:.2e}")
print(f"electron-electron time (rough): {t_ee*1e12:.0f} ps")
print("OK")
```

Printed output:

```
Germanium, rough typical parameters
longitudinal, transverse mass: 1.580, 0.082 m0
deformation potential D: 9.0 eV
crystal density: 5.32 g/cm3
sound velocity: 5.40 km/s
Te, Tl: 30, 20 K
electron density: 1.0e+14 cm^-3
relative permittivity: 16.0
density-of-states mass, one valley: 0.2198 m0
energy-loss mass: 0.3244 m0
numerical prefactor: 2.0318
loss per electron: 8.561e-13 W
loss per electron: 5.344 meV/ns
loss at Te = 22 K: 0.915 meV/ns
loss at Te = 25 K: 2.439 meV/ns
loss at Te = 30 K: 5.344 meV/ns
loss at Te = 35 K: 8.658 meV/ns
excess energy / initial loss: 0.242 ns
cooling coefficient A: 0.7548 K^-1/2 ns^-1
time to reach 25 K: 0.176 ns
time to reach 21 K: 0.626 ns
Checks of the law, sound slowed to c/4
Te 30, Tl 20 K: shift -0.2379 %, predicted -0.2384 %
Te 60, Tl 20 K: shift -0.2484 %, predicted -0.2492 %
Te 20, Tl 35 K: shift -0.1160 %, predicted -0.1161 %
Te 300, Tl 100 K: shift -0.0498 %, predicted -0.0498 %
Neglected effects
m c^2/kB, energy-loss mass: 0.624 K
rms phonon wavenumber, single mass: 0.420 nm^-1
its phonon energy / kB: 17.31 K
finite phonon energy, single mass: -3.70 %
same, averaged over directions: -9.82 %
ellipsoid / density-of-states-mass loss: 2.644
Xi_d, Xi_u (rough): -7.0, 16.0 eV
anisotropic / scalar coupling loss: 0.963
branch 37.0 meV: 5.5e+08 eV/cm, final valleys 1
branch 27.6 meV: 3.0e+08 eV/cm, final valleys 3
branch 10.3 meV: 2.0e+07 eV/cm, final valleys 3
optical+intervalley / acoustic loss, Maxwell: 14.02 %
with a full Maxwell tail the two are equal at Te = 48.5 K
degeneracy n/Nc: 3.06e-04
screening reduces loss, single mass, by: 0.099 %
electron / phonon-mode heat capacity, single mass: 1.20e-04
electron-electron time (rough): 15 ps
OK
```
